# Gate Area and Oxide Breakdown Life under Weakest-Link Scaling: test program

```python
# Result under test: if a gate of area A0 has Weibull breakdown times with
# characteristic life eta0 (63.2 % failed) and slope beta, then a gate made of
# N independent, identical parts of area A0 that dies with its first part has
# the same slope and characteristic life eta0 * N**(-1/beta).
# Hence N = 100 shortens life 10 times for beta = 2 and 100 times for beta = 1.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma as gamma_function
from scipy.stats import gamma as gamma_distribution, norm

# Illustrative values: SiO2 gate on SiC, accelerated test
thickness_nm = 50.0
voltage_V = 45.0
temperature_K = 423.0
small_area_cm2 = 1e-4
large_area_cm2 = 1e-2
eta0_h = 100.0
early_level = 1e-3
# Rough assumed values for the neglected effects
field_acceleration = 3.5        # cm/MV, life varies as exp(-gamma*E)
activation_eV = 0.7
heating_K = 10.0
thickness_spread = 0.01         # relative standard deviation
hazard_variance = 0.25          # relative variance between independent parts
defect_density_cm2 = 1.0        # gross defects that fail at once
slope_error = 0.10

N = round(large_area_cm2 / small_area_cm2)
# Nominal field: voltage over thickness, without the work-function difference
# and band bending; 1 V/nm = 10 MV/cm
field = 10 * voltage_V / thickness_nm
rng = np.random.default_rng(12345)

print(f"Oxide thickness: {thickness_nm:.0f} nm")
print(f"Gate voltage: {voltage_V:.0f} V")
print(f"Nominal oxide field: {field:.2f} MV/cm")
print(f"Temperature: {temperature_K:.0f} K")
print(f"Small gate area: {small_area_cm2:.1e} cm2")
print(f"Large gate area: {large_area_cm2:.1e} cm2")
print(f"Area ratio N: {N}")
print(f"Small-gate characteristic life: {eta0_h:.0f} h")
print(f"Field acceleration gamma: {field_acceleration:.1f} cm/MV")
print(f"Activation energy: {activation_eV:.1f} eV")
print(f"Relative variance v between independent parts: {hazard_variance:.2f}")
print(f"Gross defect density: {defect_density_cm2:.1f} per cm2")


def part_survival(t, beta):
    return np.exp(-(t / eta0_h) ** beta)


def time_at_survival(level, parts, beta):
    """Time at which a product of equal part survivals reaches level."""
    return brentq(lambda t: part_survival(t, beta) ** parts - level,
                  1e-9 * eta0_h, 10 * eta0_h, xtol=1e-13)


def mixed_survival(x):
    """Survival averaged over a random multiplier of x = (t/eta0)**beta."""
    shape = 1 / hazard_variance
    return quad(lambda g: gamma_distribution.pdf(g, shape, scale=1 / shape)
                * np.exp(-g * x), 0, 20, epsabs=1e-12, epsrel=1e-11)[0]


x_small = brentq(lambda x: mixed_survival(x) - np.exp(-1), 0.1, 5)
x_large = brentq(lambda x: mixed_survival(x) ** N - np.exp(-1), 1e-4, 1)

# Thickness of each part of the large gate, at evenly spaced normal quantiles
quantiles = norm.ppf((np.arange(N) + 0.5) / N)
part_fields = field / (1 + thickness_spread * quantiles)

for beta in (2.0, 1.0):
    formula_ratio = N ** (1 / beta)
    eta_h = time_at_survival(np.exp(-1), N, beta)
    ratio = eta0_h / eta_h
    assert abs(ratio / formula_ratio - 1) < 1e-7
    assert abs(ratio - {2.0: 10, 1.0: 100}[beta]) < 1e-4

    # Mean life from the area under the survival curve
    mean_small = quad(lambda t: part_survival(t, beta), 0, 60 * eta0_h)[0]
    mean_large = quad(lambda t: part_survival(t, beta) ** N,
                      0, 60 * eta_h)[0]
    assert abs(mean_small / mean_large / formula_ratio - 1) < 1e-6
    assert abs(mean_large / (eta0_h / formula_ratio
                             * gamma_function(1 + 1 / beta)) - 1) < 1e-6

    # Early failures from the same product of survivals
    early_small = time_at_survival(1 - early_level, 1, beta)
    early_large = time_at_survival(1 - early_level, N, beta)
    early_formula = (eta0_h / formula_ratio
                     * (-np.log(1 - early_level)) ** (1 / beta))
    assert abs(early_large / early_formula - 1) < 1e-6
    assert abs(early_small / early_large / formula_ratio - 1) < 1e-6

    # Random lives: the first failed part sets the life of the large gate
    lives = eta0_h * rng.weibull(beta, size=(20000, N)).min(axis=1)
    t10, t63, t90 = np.quantile(lives, [0.1, 1 - np.exp(-1), 0.9])
    sampled_slope = (np.log(-np.log(0.1)) - np.log(-np.log(0.9))) \
        / np.log(t90 / t10)
    # Tolerances are about five standard errors of the sample
    assert abs(t63 * formula_ratio / eta0_h - 1) < 0.05 / beta
    assert abs(sampled_slope / beta - 1) < 0.04

    part_failed = 1 - part_survival(eta_h, beta)
    assert abs(part_failed - (1 - np.exp(-1 / N))) < 1e-8

    # Multiplier drawn independently for each part: quadrature against the
    # closed form. One multiplier shared by a whole gate leaves N**(1/beta).
    varied_ratio = (x_small / x_large) ** (1 / beta)
    v = hazard_variance
    varied_formula = formula_ratio * (
        np.expm1(v) / (N * np.expm1(v / N))) ** (1 / beta)
    assert abs(varied_ratio / varied_formula - 1) < 1e-5

    # Thickness spread: explicit sum over parts against Gaussian average
    weights = np.exp(beta * field_acceleration * (part_fields - field))
    spread_factor = np.mean(weights) ** (1 / beta)
    sigma_field = thickness_spread * field
    spread_formula = np.exp(beta * (field_acceleration * sigma_field) ** 2 / 2)
    # Finite number of parts and the curvature of 1/thickness: below 2 %
    assert abs(spread_factor / spread_formula - 1) < 0.02

    # Gross defects remove a fraction of large gates at the start
    start_survival = np.exp(-defect_density_cm2 * large_area_cm2)
    defect_life = time_at_survival(np.exp(-1) / start_survival, N, beta)
    defect_factor = defect_life / eta_h
    assert abs(defect_factor - (1 - defect_density_cm2 * large_area_cm2)
               ** (1 / beta)) < 1e-6

    name = f"Slope {beta:.0f}"
    print(f"{name}, large-gate characteristic life: {eta_h:.3f} h"
          f" = {eta_h * 3600:.0f} s")
    print(f"{name}, life shortening: {ratio:.3f} times")
    print(f"{name}, part failure probability then: {100*part_failed:.3f} %")
    print(f"{name}, mean life small gate: {mean_small:.2f} h")
    print(f"{name}, mean life large gate: {mean_large:.3f} h")
    print(f"{name}, 0.1 % failure time small gate: {early_small:.4f} h")
    print(f"{name}, 0.1 % failure time large gate: {early_large:.5f} h")
    print(f"{name}, Monte Carlo large-gate life: {t63:.3f} h")
    print(f"{name}, Monte Carlo large-gate slope: {sampled_slope:.3f}")
    print(f"{name}, shortening if slope 10 % lower: "
          f"{N ** (1 / (beta * (1 - slope_error))):.1f} times")
    print(f"{name}, shortening if slope 10 % higher: "
          f"{N ** (1 / (beta * (1 + slope_error))):.1f} times")
    print(f"{name}, shortening with independent part variation: "
          f"{varied_ratio:.2f} times")
    print(f"{name}, extra shortening, 1 % thickness spread: "
          f"{spread_factor:.3f} times")
    print(f"{name}, life factor from gross defects: {defect_factor:.4f}")

# Lognormal parts with the same spread of ln(t) as a Weibull law of slope 2
sigma_log = np.pi / (np.sqrt(6) * 2)
lognormal_ratios = []
for level in (1 - np.exp(-1), 0.01):
    part_level = 1 - (1 - level) ** (1 / N)
    lognormal_ratios.append(np.exp(
        sigma_log * (norm.ppf(level) - norm.ppf(part_level))))
assert lognormal_ratios[0] < 8
assert lognormal_ratios[0] / lognormal_ratios[1] > 1.5
print(f"Lognormal parts, spread of ln t: {sigma_log:.3f}")
print(f"Lognormal shortening at 63.2 % failed: "
      f"{lognormal_ratios[0]:.2f} times")
print(f"Lognormal shortening at 1 % failed: {lognormal_ratios[1]:.2f} times")

thin_field = field / (1 - thickness_spread)
thin_factor = np.exp(field_acceleration * (thin_field - field))
boltzmann_eV = constants.k / constants.e
hot_factor = np.exp(activation_eV / boltzmann_eV
                    * (1 / temperature_K - 1 / (temperature_K + heating_K)))
print(f"Field in an oxide 1 % thinner: {thin_field:.3f} MV/cm")
print(f"Extra shortening, whole gate 1 % thinner: {thin_factor:.3f} times")
print(f"Extra shortening, gate {heating_K:.0f} K hotter: "
      f"{hot_factor:.3f} times")
print(f"Large gates with a gross defect: {100*(1-start_survival):.3f} %")
small_defective = -np.expm1(-defect_density_cm2 * small_area_cm2)
print(f"Small gates with a gross defect: {100*small_defective:.4f} %")
print("OK")
```

Running it gives:

```
Oxide thickness: 50 nm
Gate voltage: 45 V
Nominal oxide field: 9.00 MV/cm
Temperature: 423 K
Small gate area: 1.0e-04 cm2
Large gate area: 1.0e-02 cm2
Area ratio N: 100
Small-gate characteristic life: 100 h
Field acceleration gamma: 3.5 cm/MV
Activation energy: 0.7 eV
Relative variance v between independent parts: 0.25
Gross defect density: 1.0 per cm2
Slope 2, large-gate characteristic life: 10.000 h = 36000 s
Slope 2, life shortening: 10.000 times
Slope 2, part failure probability then: 0.995 %
Slope 2, mean life small gate: 88.62 h
Slope 2, mean life large gate: 8.862 h
Slope 2, 0.1 % failure time small gate: 3.1631 h
Slope 2, 0.1 % failure time large gate: 0.31631 h
Slope 2, Monte Carlo large-gate life: 9.994 h
Slope 2, Monte Carlo large-gate slope: 1.978
Slope 2, shortening if slope 10 % lower: 12.9 times
Slope 2, shortening if slope 10 % higher: 8.1 times
Slope 2, shortening with independent part variation: 10.65 times
Slope 2, extra shortening, 1 % thickness spread: 1.107 times
Slope 2, life factor from gross defects: 0.9950
Slope 1, large-gate characteristic life: 1.000 h = 3600 s
Slope 1, life shortening: 100.000 times
Slope 1, part failure probability then: 0.995 %
Slope 1, mean life small gate: 100.00 h
Slope 1, mean life large gate: 1.000 h
Slope 1, 0.1 % failure time small gate: 0.1001 h
Slope 1, 0.1 % failure time large gate: 0.00100 h
Slope 1, Monte Carlo large-gate life: 0.996 h
Slope 1, Monte Carlo large-gate slope: 0.999
Slope 1, shortening if slope 10 % lower: 166.8 times
Slope 1, shortening if slope 10 % higher: 65.8 times
Slope 1, shortening with independent part variation: 113.47 times
Slope 1, extra shortening, 1 % thickness spread: 1.054 times
Slope 1, life factor from gross defects: 0.9900
Lognormal parts, spread of ln t: 0.641
Lognormal shortening at 63.2 % failed: 5.53 times
Lognormal shortening at 1 % failed: 2.44 times
Field in an oxide 1 % thinner: 9.091 MV/cm
Extra shortening, whole gate 1 % thinner: 1.375 times
Extra shortening, gate 10 K hotter: 1.558 times
Large gates with a gross defect: 0.995 %
Small gates with a gross defect: 0.0100 %
OK
```
